# Ion sheath at a biased planar probe in a nitrogen plasma

## Problem

A flat disc probe faces a nitrogen plasma in a process chamber. A guard ring at the same bias surrounds the disc, and the sheath is treated as one-dimensional. The potentials below are measured from the grounded chamber wall.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| Probe bias | $\Phi_b$ | −60 V | given |
| Disc diameter | $d$ | 10 mm | given |
| Gas pressure | $p$ | 0.2 Pa | given |
| Gas temperature | $T_g$ | 300 K | given |
| Ion mass, $\mathrm{N_2^+}$ | $M$ | 28.0 amu | given |
| Plasma potential | $\Phi_p$ | 12 V | assumed |
| Electron temperature, as energy | $k_BT_e$ | 3 eV | assumed |
| Bulk plasma density | $n_0$ | 10¹⁶ m⁻³ | assumed |
| Ion-neutral collision cross-section | $\sigma$ | 5 × 10⁻¹⁹ m² | assumed |

The model has these premises:

- The plasma is steady, and $\mathrm{N_2^+}$ with charge $+e$ is its only ion species.
- Ions are cold: at any one place they all have the same velocity.
- Electrons are Maxwellian, and their density follows the Boltzmann relation.
- No ions are created or lost inside the sheath, and the probe emits no charge.
- The cross-section $\sigma$ does not depend on energy.

Find

1. the voltage $V_0$ across the sheath and the density $n_s$ at its edge,
2. the ion current density $J$ and the ion current $I$ to the disc,
3. the sheath thickness $s$ from the collisionless Child-Langmuir law,
4. the field at the probe and the profiles inside the sheath,
5. the ion transit time $\tau$,
6. the change in $s$ and $\tau$ when the ions' entry speed is kept,
7. the probability of an ion-neutral collision in the sheath, and the electron share of the probe current.

## Conventions

The coordinate $x$ runs from the sheath edge, $x=0$, to the probe, $x=s$. The potential drop is counted as positive:

$$V(x)=\Phi(0)-\Phi(x),\qquad V(0)=0,\qquad V(s)=V_0 .$$

The field component toward the probe is $E=dV/dx$. The current density $J$ is positive for ions moving toward the probe. The symbol $e$ is the positive elementary charge.

## Solution

### 1. Sheath voltage and edge density

The first task is to find the speed with which ions enter the sheath. Let this speed be $u_s$. At the edge the ion and electron densities are both $n_s$. A little further in, where the drop $V$ is small, energy conservation and continuity give the ion density, and the Boltzmann relation gives the electron density:

$$\frac{n_i}{n_s}=\left(1+\frac{2eV}{Mu_s^2}\right)^{-1/2}\approx 1-\frac{eV}{Mu_s^2},\qquad
\frac{n_e}{n_s}=e^{-eV/k_BT_e}\approx 1-\frac{eV}{k_BT_e}.$$

The sheath carries positive space charge, so $n_i-n_e$ must not be negative to first order in $V$. This requires $u_s^2\ge k_BT_e/M$, which is the Bohm criterion. The model takes the equality:

$$u_s=u_B=\sqrt{\frac{k_BT_e}{M}} .$$

With $k_BT_e$ = 4.81 × 10⁻¹⁹ J and $M$ = 4.65 × 10⁻²⁶ kg, the ratio is 1.03 × 10⁷ m²/s², and its root is

$u_B$ = 3220 m/s.

An ion that starts at rest in the bulk and falls freely needs the kinetic energy $Mu_B^2/2=k_BT_e/2$ to reach this speed. The model therefore places a potential drop of $k_BT_e/(2e)$ = 1.50 V between the bulk and the sheath edge. This region is the presheath.

The sheath voltage is the plasma potential, less the presheath drop, less the probe bias:

$$V_0=\Phi_p-\frac{k_BT_e}{2e}-\Phi_b .$$

$V_0$ = 12 V − 1.50 V − (−60 V) = **70.5 V**.

The voltage in the sheath law is thus larger than the magnitude of the bias, because the plasma sits above ground.

The Boltzmann relation across the presheath gives the edge density:

$$n_s=n_0\,e^{-1/2}.$$

$n_s$ = 0.607 × 10¹⁶ m⁻³ = **6.07 × 10¹⁵ m⁻³**.

### 2. Ion current

Ions cross the edge with density $n_s$ and speed $u_B$. Without sources or losses in the sheath, the same current density arrives at the probe:

$$J=e\,n_s\,u_B .$$

$J$ = 1.60 × 10⁻¹⁹ C × 6.07 × 10¹⁵ m⁻³ × 3220 m/s = **3.12 A/m²**.

The disc area is $\pi d^2/4$ = 7.85 × 10⁻⁵ m², so the ion current is

$I$ = 3.12 A/m² × 7.85 × 10⁻⁵ m² = **0.245 mA**.

The sheath voltage does not appear in $J$. In this model a more negative bias leaves the ion current unchanged, and the sheath thickness adjusts instead.

### 3. Child-Langmuir law and sheath thickness

Three simplifications define the Child-Langmuir sheath:

- electrons contribute no space charge for $0<x<s$,
- ions start from rest at $x=0$,
- the field vanishes at $x=0$.

**Ion density.** Energy conservation gives the ion speed, and continuity gives the density:

$$u(x)=\sqrt{\frac{2eV}{M}},\qquad n_i(x)=\frac{J}{e\,u(x)} .$$

**Poisson's equation.** Since $V$ is the negative of the potential relative to the edge, positive charge gives positive curvature:

$$\frac{d^2V}{dx^2}=\frac{e n_i}{\varepsilon_0}=\frac{J}{\varepsilon_0}\sqrt{\frac{M}{2e}}\;V^{-1/2}.$$

**First integration.** Multiply both sides by $dV/dx$ and integrate from the edge, where $V=0$ and $dV/dx=0$:

$$\frac12\left(\frac{dV}{dx}\right)^2=\frac{2J}{\varepsilon_0}\sqrt{\frac{M}{2e}}\;V^{1/2}.$$

The potential drop grows toward the probe, so the positive root applies:

$$\frac{dV}{dx}=2\left(\frac{J}{\varepsilon_0}\right)^{1/2}\left(\frac{M}{2e}\right)^{1/4}V^{1/4}.$$

**Second integration.** Separate the variables and integrate from $x=0$:

$$\frac43V^{3/4}=2\left(\frac{J}{\varepsilon_0}\right)^{1/2}\left(\frac{M}{2e}\right)^{1/4}x .$$

Hence $V\propto x^{4/3}$. Squaring at $x=s$, where $V=V_0$, and solving for $J$ gives the Child-Langmuir law:

$$\boxed{J=\frac49\,\varepsilon_0\sqrt{\frac{2e}{M}}\;\frac{V_0^{3/2}}{s^2}}$$

**Thickness.** The plasma fixes $J=en_su_B$, so the law determines $s$:

$$s^2=\frac49\,\frac{\varepsilon_0}{e n_s}\sqrt{\frac{2e}{k_BT_e}}\;V_0^{3/2}.$$

The ion mass has cancelled. With the Debye length at the sheath edge,

$$\lambda_{Ds}=\sqrt{\frac{\varepsilon_0k_BT_e}{e^2n_s}},$$

the result becomes

$$\boxed{s=\frac{\sqrt2}{3}\,\lambda_{Ds}\left(\frac{2eV_0}{k_BT_e}\right)^{3/4}}$$

**Numbers.** The Debye length is $\lambda_{Ds}$ = 0.165 mm. The dimensionless voltage is

$2eV_0/(k_BT_e)$ = 2 × 70.5 eV / 3 eV = 47.0,

and its power 3/4 is 18.0. Therefore

$s$ = 0.471 × 0.165 mm × 18.0 = **1.40 mm**.

### 4. Field and profiles

The two integrations give the potential drop and, by differentiation, the field:

$$V(x)=V_0\left(\frac{x}{s}\right)^{4/3},\qquad E(x)=\frac{4V_0}{3s}\left(\frac{x}{s}\right)^{1/3}.$$

At the probe,

$E(s)$ = 4 × 70.5 V / (3 × 1.40 mm) = **67.2 V/mm**.

This is 4/3 of the mean field $V_0/s$.

The ion speed and density follow from $V(x)$:

$$u(x)=u_0\left(\frac{x}{s}\right)^{2/3},\qquad u_0=\sqrt{\frac{2eV_0}{M}},\qquad \frac{n_i}{n_s}=\frac{u_B}{u(x)} .$$

The impact speed is $u_0$ = 2.20 × 10⁴ m/s.

The table evaluates these profiles. Its last column is the Boltzmann density $n_e/n_s=e^{-eV/k_BT_e}$ that electrons would have in this potential.

| $x/s$ | $V$ (V) | $u$ (m/s) | $n_i/n_s$ | $n_e/n_s$ |
|---|---|---|---|---|
| 1/4 | 11.1 | 8750 | 0.368 | 0.0247 |
| 1/2 | 28.0 | 1.39 × 10⁴ | 0.232 | 8.91 × 10⁻⁵ |
| 3/4 | 48.0 | 1.82 × 10⁴ | 0.177 | 1.11 × 10⁻⁷ |
| 1 | 70.5 | 2.20 × 10⁴ | 0.146 | 6.22 × 10⁻¹¹ |

At $x=s/4$ the electron density is less than a tenth of the ion density. The ratio $n_e/n_i$ is proportional to $V^{1/2}e^{-eV/k_BT_e}$, which falls with $V$ once $eV>k_BT_e/2$. It therefore stays below a tenth from $x=s/4$ to the probe.

Near the edge the simplified solution behaves differently. Since $u\to0$ there, $n_i$ diverges as $x^{-2/3}$. It equals $n_s$ where $u=u_B$, that is, where $eV=k_BT_e/2$. This happens at

$$x=s\left(\frac{k_BT_e}{2eV_0}\right)^{3/4}=\frac{\sqrt2}{3}\lambda_{Ds},$$

or 0.0779 mm from the edge. Step 6 removes the divergence by restoring the entry speed.

### 5. Transit time

The time to cross the sheath is the integral of $dx/u$:

$$\tau=\int_0^s\frac{dx}{u_0(x/s)^{2/3}}=\frac{3s}{u_0}.$$

$\tau$ = 3 × 0.00140 m / 2.20 × 10⁴ m/s = **190 ns**.

The integrand diverges at $x=0$, but the integral is finite. The mean speed during the crossing is $s/\tau=u_0/3$.

Charge conservation provides a check. The ions present in the sheath are those that entered during the last interval $\tau$, so their charge per unit area is $J\tau$. Gauss's law, with zero field at the edge, gives the same charge as $\varepsilon_0E(s)$:

- $J\tau$ = 5.95 × 10⁻⁷ C/m²
- $\varepsilon_0E(s)$ = 5.95 × 10⁻⁷ C/m²

### 6. Keeping the entry speed

The current was computed with ions entering at $u_B$, while the Child-Langmuir derivation starts them from rest. The effect of this mismatch can be calculated. Keep $J=en_su_B$, the zero edge field and the absence of electron space charge, but let the ions enter at $u_B$.

Follow one ion. The field that it meets changes at the rate

$$\frac{dE}{dt}=u\frac{dE}{dx}=u\,\frac{en_i}{\varepsilon_0}=\frac{J}{\varepsilon_0}.$$

This rate is constant, so $E=Jt/\varepsilon_0$. Newton's law $M\,du/dt=eE$ then gives

$$u=u_B+\frac{eJ}{2\varepsilon_0M}t^2 .$$

Introduce the dimensionless time $\theta=u_Bt/\lambda_{Ds}$. Since $eJ/(\varepsilon_0M)=u_B^3/\lambda_{Ds}^2$, the speed and the position are

$$\frac{u}{u_B}=1+\frac{\theta^2}{2},\qquad \frac{x}{\lambda_{Ds}}=\theta+\frac{\theta^3}{6}.$$

Energy conservation fixes the speed at the probe, $u^2=u_B^2+2eV_0/M$. The arrival time $\theta_1$ is therefore

$$\theta_1=\sqrt{2\left(\sqrt{1+\frac{2eV_0}{k_BT_e}}-1\right)} .$$

Here $\theta_1$ = 3.44. The corrected thickness and transit time are

$$s_1=\lambda_{Ds}\left(\theta_1+\frac{\theta_1^3}{6}\right),\qquad \tau_1=\frac{\lambda_{Ds}}{u_B}\,\theta_1 .$$

$s_1$ = 0.165 mm × 10.2 = **1.69 mm**

$\tau_1$ = (1.65 × 10⁻⁴ m / 3220 m/s) × 3.44 = **177 ns**

The sheath is 21 percent thicker than the Child-Langmuir value. Faster ions at the same current have a lower density, so a longer path is needed to build up the same voltage. The transit time is nevertheless shorter, because the ions no longer start from rest.

The impact energy now includes the energy gained in the presheath:

$$\frac{Mu^2}{2}=eV_0+\frac{k_BT_e}{2}=e(\Phi_p-\Phi_b).$$

Its value is 72.0 eV, the full drop from the bulk plasma to the probe.

### 7. Collisions and electron current

**Collisions.** The ideal gas law gives the density of neutral molecules:

$n_g=p/(k_BT_g)$ = 4.83 × 10¹⁹ m⁻³.

For neutrals treated as stationary targets, the ion mean free path is

$\lambda_i=1/(n_g\sigma)$ = 41.4 mm.

The probability that an ion collides while crossing the thicker sheath $s_1$ is

$$P=1-e^{-s_1/\lambda_i}.$$

$P$ = **4.0 percent**. With the assumed cross-section, fewer than one ion in ten collides in the sheath, which supports the collisionless treatment in this model.

**Electron current.** For a Maxwellian, the one-way flux through a plane is the density times $\sqrt{k_BT_e/(2\pi m_e)}$. The retarding voltage reduces the flux that reaches the probe by the Boltzmann factor. Dividing the electron current density by $J=en_su_B$ gives

$$\frac{J_e}{J}=\sqrt{\frac{M}{2\pi m_e}}\;e^{-eV_0/k_BT_e}.$$

The ratio is **5.61 × 10⁻⁹**. Electrons thus carry less than a millionth of the ion current, and the probe current is the ion current $I$ to that accuracy within the model.

## Results

| Quantity | Ions start from rest | Ions enter at $u_B$ |
|---|---|---|
| Sheath voltage | 70.5 V | 70.5 V |
| Ion current density | 3.12 A/m² | 3.12 A/m² |
| Sheath thickness | 1.40 mm | 1.69 mm |
| Transit time | 190 ns | 177 ns |
| Impact energy | 70.5 eV | 72.0 eV |

For fixed $n_s$ and $T_e$, the Child-Langmuir column scales as $s\propto V_0^{3/4}$ and $\tau\propto V_0^{1/4}$, while $J$ stays constant. Doubling $V_0$ multiplies the thickness by 1.68 and the transit time by 1.19.